# Total-energy offsets between effective core potentials with the same fitted spectrum: test program

```python
"""Equal fitted spectra, different total energies: pseudopotentials for Na.
Own symmetry-blocked UHF (s, px, py, pz blocks). Tested: Gaussian matrix
elements (quadrature), Hellmann-Feynman gradient (finite differences), optimal
shift, constant-shift law, coupling-constant integral and variational bounds,
and the fitted totals against PySCF with its own ECP integrals and SCF."""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf as pscf, ao2mo
pscf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10

basis = [[0, [0.003 * 2.5**k, 1.0]] for k in range(19)] \
      + [[1, [0.004 * 2.5**k, 1.0]] for k in range(13)]
mol = gto.M(atom='Na 0 0 0', basis={'Na': basis}, spin=1, verbose=0)
loc = mol.ao_loc_nr()
shells = [[i for i in range(mol.nbas) if mol.bas_angular(i) == l] for l in (0, 1)]
expo = [np.array([mol.bas_exp(i)[0] for i in sh]) for sh in shells]
idx = [loc[shells[0]]] + [loc[shells[1]] + m for m in range(3)]
dim = [len(i) for i in idx]
off = np.cumsum([0] + [n * n for n in dim])
P = np.concatenate([np.repeat(i, len(i)) for i in idx])
R = np.concatenate([np.tile(i, len(i)) for i in idx])
eri8 = mol.intor('int2e', aosym='s8')
eri = ao2mo.restore(1, eri8, mol.nao)
JM = eri[P[:, None], R[:, None], P[None], R[None]]   # (pq|rs)
KM = eri[P[:, None], P[None], R[:, None], R[None]]   # (pr|qs)
del eri
S, T, VN, R2 = (mol.intor(k)[P, R] for k in
                ('int1e_ovlp', 'int1e_kin', 'int1e_nuc', 'int1e_r2'))
blk = lambda v, b: v[off[b]:off[b + 1]].reshape(dim[b], dim[b])
X = []
for b in range(4):
    w, u = np.linalg.eigh(blk(S, b))
    X.append(u @ np.diag(w**-0.5) @ u.T)

def elem(a, b, beta, l):
    return (2 * np.sqrt(a * b) / (a + b + beta))**(l + 1.5)

def term(beta, l):
    """Matrix of exp(-beta r^2) P_l as a flat block vector."""
    v = np.zeros(off[-1])
    m = elem(expo[l][:, None], expo[l][None], beta, l).ravel()
    for b in ([0] if l == 0 else [1, 2, 3]):
        v[off[b]:off[b + 1]] = m
    return v

for l in (0, 1):   # analytic element against radial quadrature
    I = lambda s: quad(lambda r: r**(2*l + 2) * np.exp(-s * r * r), 0, 12, epsabs=1e-13)[0]
    assert abs(I(2.0 + 0.7 + 3.0) / np.sqrt(I(4.0) * I(1.4)) - elem(2.0, 0.7, 3.0, l)) < 1e-9

def uhf(h, occ, G0=None):
    """UHF with fixed occupation per spin and block; returns E, D, G = F - h."""
    F = np.array([h, h]) + (0 if G0 is None else G0)
    Fs, Es = [], []
    for it in range(300):
        D, Do = np.zeros_like(F), {}
        for s in range(2):
            for b in range(4):
                c = np.linalg.eigh(X[b] @ blk(F[s], b) @ X[b])[1][:, :occ[s][b]]
                Do[s, b] = c @ c.T
                D[s, off[b]:off[b + 1]] = (X[b] @ Do[s, b] @ X[b]).ravel()
        G = JM @ (D[0] + D[1]) - D @ KM.T
        Fn = h + G
        err = []
        for (s, b), d in Do.items():
            fd = X[b] @ blk(Fn[s], b) @ X[b] @ d
            err.append((fd - fd.T).ravel())
        err = np.concatenate(err)
        if abs(err).max() < 1e-7:
            return 0.5 * np.sum(D * (h + Fn)), D, G
        if G0 is None and it < 6:      # damping after a cold start
            F = 0.5 * (F + Fn)
            continue
        Fs, Es = (Fs + [Fn])[-8:], (Es + [err])[-8:]
        n = np.linalg.norm(Es, axis=1)
        U = np.array(Es) / n[:, None]
        c = np.linalg.pinv(U @ U.T, rcond=1e-12) @ (1 / n) / n   # DIIS
        F = np.tensordot(c / c.sum(), np.array(Fs), 1)
    raise RuntimeError('SCF not converged')

full = [1, 1, 1, 1]
OCC = {'+': (full, full), '3s': ([2, 1, 1, 1], full), '3p': ([1, 1, 1, 2], full),
       '2p5': (full, [1, 1, 1, 0]), '2s1': (full, [0, 1, 1, 1])}
LADDER = [(full, [1, 0, 0, 1]), (full, [1, 0, 0, 0]), ([1, 1, 1, 0], [1, 0, 0, 0]),
          ([1, 0, 0, 1], [1, 0, 0, 0]), ([1, 0, 0, 0], [1, 0, 0, 0]),
          ([1, 0, 0, 0], [0, 0, 0, 0]), ([0, 0, 0, 0], [0, 0, 0, 0])]
addcore = lambda o, n: tuple([x[0] + n] + x[1:] for x in o)

def states(h, ncore=0, warm=None):
    out = {}
    for k, o in OCC.items():
        g = warm[k][2] if warm else (out['+'][2] if out else None)
        out[k] = uhf(h, addcore(o, ncore), g)
    return out

def ladder(h, st, ncore=0):
    E, g = [st['3s'][0], st['+'][0], st['2p5'][0]], st['2p5'][2]
    for o in LADDER:
        e, _, g = uhf(h, addcore(o, ncore), g)
        E.append(e)
    return np.array(E)

def cation(h, st, n):
    """Frozen-core 4s, 4p levels and rms radius of 2s from the Na+ Fock matrix."""
    F = h + st['+'][2][0]
    es, cs = eigh(blk(F, 0), blk(S, 0))
    ep = eigh(blk(F, 3), blk(S, 3))[0]
    return es[n + 2], ep[2], np.sqrt(cs[:, n] @ blk(R2, 0) @ cs[:, n])

hAE = T + VN
AE = states(hAE, 1)
LAE = ladder(hAE, AE, 1)
W = {k: AE[k][0] - LAE[-1] for k in OCC}      # AE valence energies

BETA = [(20.0, 0), (3.0, 0), (20.0, 1), (3.0, 1)]
V = np.array([term(*t) for t in BETA])
hPP = lambda c: T + VN * 9 / 11 + c @ V
grad = lambda st: V @ (st[1][0] + st[1][1])   # Hellmann-Feynman v_k

def fit(c, shift):
    """Match 3s, 3p, 2p5 against Na+; then the 2s hole (shift None) or the offset."""
    def system(c, warm):
        st = states(hPP(c), 0, warm)
        keys = ['3s', '3p', '2p5'] + (['2s1'] if shift is None else [])
        r = [st[k][0] - st['+'][0] - W[k] + W['+'] for k in keys]
        J = [grad(st[k]) - grad(st['+']) for k in keys]
        if shift is not None:
            r.append(st['+'][0] - W['+'] - shift)
            J.append(grad(st['+']))
        return st, np.array(r), np.array(J)
    st, r, J = system(c, None)
    for it in range(40):
        if abs(r).max() < 1e-8:
            return c, states(hPP(c))          # final energies from a cold start
        d = -np.linalg.solve(J, r)
        d *= min(1, np.min(np.array([40, 3, 10, 3]) / (abs(d) + 1e-30)))
        for _ in range(6):
            new = system(c + d, st)
            if np.linalg.norm(new[1]) < np.linalg.norm(r):
                break
            d /= 2
        c, (st, r, J) = c + d, new
    raise RuntimeError('fit not converged')

c0 = np.array([100.0, 0.0, -5.0, 0.0])
cA, A = fit(c0, None)
cB, B = fit(cA, 0.0)
cC, C = fit(cB, -0.3)
FITS = {'A': (cA, A), 'B': (cB, B), 'C': (cC, C)}
for c, st in FITS.values():                   # one common offset over S
    assert np.ptp([st[k][0] - W[k] for k in ('+', '3s', '3p', '2p5')]) < 1e-7

# optimal shift: weighted mean against numerical minimization (unfitted potential)
s0 = states(hPP(c0))
d0 = np.array([s0[k][0] - W[k] for k in OCC])
wt = np.array([1.0, 2, 2, 1, 0.5])
assert abs(minimize_scalar(lambda x: wt @ (d0 - x)**2).x - wt @ d0 / wt.sum()) < 1e-6
# gradient against central differences
vA, vC = grad(A['3s']), grad(C['3s'])
for k, hh in enumerate([0.02, 0.002, 0.02, 0.002]):
    e = [uhf(hPP(cA + s * hh * np.eye(4)[k]), OCC['3s'], A['3s'][2])[0] for s in (1, -1)]
    assert abs((e[0] - e[1]) / (2 * hh) - vA[k]) < 1e-5
# a constant a in the potential moves IP1 by -a
a = 0.05
ipa = uhf(hPP(cA) + a*S, OCC['+'])[0] - uhf(hPP(cA) + a*S, OCC['3s'], A['+'][2])[0]
assert abs(ipa - (A['+'][0] - A['3s'][0]) + a) < 1e-8
# coupling-constant integral and variational bounds
dc, dE = cC - cA, C['3s'][0] - A['3s'][0]
xg, wg = np.polynomial.legendre.leggauss(6)
lam = sum(0.5 * w * dc @ grad(uhf(hPP(cA + 0.5 * (x + 1) * dc), OCC['3s'], A['3s'][2]))
          for x, w in zip(xg, wg))
assert abs(lam - dE) < 1e-5 and dc @ vC < dE < dc @ vA
# ladder: last step against direct diagonalization; offset sits in IP3..IP9
LA, LC = ladder(hPP(cA), A), ladder(hPP(cC), C)
assert abs(LA[-1]) < 1e-12
assert abs(LA[-2] - eigh(blk(hPP(cA), 0), blk(S, 0))[0][0]) < 1e-7
deep = np.sum(np.diff(LC)[2:] - np.diff(LA)[2:])
assert abs(deep + dE) < 1e-7
# lower is not better
hole = lambda st: st['2s1'][0] - st['+'][0]
assert dE < -0.05 and C['3s'][0] < W['3s']
assert abs(hole(A) - hole(AE)) < 1e-7 and abs(hole(C) - hole(AE)) * EV > 0.1
# independent program: PySCF ECP integrals and SCF
py = {}
for name in 'AC':
    c, st = FITS[name]
    txt = ('Na nelec 2\nNa ul\n2 1.0 0.0\nNa S\n2 20.0 %.12f\n2 3.0 %.12f\n'
           'Na P\n2 20.0 %.12f\n2 3.0 %.12f\n' % tuple(c))
    for k, q in (('3s', 0), ('+', 1)):
        m = gto.M(atom='Na 0 0 0', basis={'Na': basis}, charge=q, spin=1 - q,
                  ecp={'Na': gto.basis.parse_ecp(txt)}, verbose=0)
        mf = pscf.UHF(m)
        mf.chkfile, mf._eri, mf.conv_tol = None, eri8, 1e-9
        dm = np.zeros((2, m.nao, m.nao))
        dm[:, P, R] = st[k][1]
        py[name, k] = mf.kernel(dm)
        assert mf.converged and abs(py[name, k] - st[k][0]) < 1e-5
assert abs(py['C', '3s'] - py['C', '+'] - py['A', '3s'] + py['A', '+']) < 1e-5
# large core: one electron, total = level
h1 = T + VN / 11
low = lambda c, be, l: eigh(blk(h1 + c * term(be, l), l), blk(S, l))[0]
cs = brentq(lambda c: low(c, 1.4, 0)[0] - W['3s'] + W['+'], 0, 200, xtol=1e-12)
cp = brentq(lambda c: low(c, 0.66, 1)[0] - W['3p'] + W['+'], 0, 200, xtol=1e-12)
EL = uhf(h1 + cs * term(1.4, 0), ([1, 0, 0, 0], [0, 0, 0, 0]))[0]
assert abs(A['3s'][0] - EL - A['+'][0]) < 1e-7
cat = {n: cation(hPP(c), st, 0) for n, (c, st) in FITS.items()}
cat['AE'] = cation(hAE, AE, 1)
assert np.ptp([cat[n][0] for n in 'ABC']) * EV < 0.02

print('1 Eh = %.6f eV, 1 bohr = %.6f angstrom' % (EV, ANG))
print('basis: 19 s from 0.003, 13 p from 0.004 bohr^-2, ratio 2.5')
print('ranges beta^-1/2 (20, 3 bohr^-2): %.4f %.4f angstrom' % (ANG/20**.5, ANG/3**.5))
for k in OCC:
    print('AE %-4s E = %.6f Eh, W = %.6f Eh' % (k, AE[k][0], W[k]))
print('AE core Na9+ E = %.6f Eh; W(3s) = %.4f eV' % (LAE[-1], W['3s'] * EV))
for n, (c, st) in FITS.items():
    print('fit %s c(s20,s3,p20,p3) = %.5f %.5f %.5f %.5f Eh' % (n, *c))
    print('fit %s E(3s,3p,+) = %.6f %.6f %.6f Eh' % (n, st['3s'][0], st['3p'][0], st['+'][0]))
    print('fit %s E(2p5,2s1) = %.6f %.6f Eh' % (n, st['2p5'][0], st['2s1'][0]))
    dl = st['3s'][0] - W['3s']
    print('fit %s E(Na) = %.4f eV, offset = %.6f Eh = %.4f eV' % (n, st['3s'][0]*EV, dl, dl*EV))
for n, st in (('AE', AE), ('A', A), ('B', B), ('C', C)):
    e = st['+'][0]
    print('%-2s IP3s %.4f IP3p %.4f 2p-hole %.4f 2s-hole %.4f eV' % (
        n, (e - st['3s'][0])*EV, (e - st['3p'][0])*EV, (st['2p5'][0] - e)*EV, hole(st)*EV))
    print('%-2s 4s %.4f eV, 4p %.4f eV, rms r(2s) %.4f bohr = %.4f angstrom' % (
        n, cat[n][0]*EV, cat[n][1]*EV, cat[n][2], cat[n][2]*ANG))
print('2s-hole error A, B, C: %.4f %.4f %.4f eV' % tuple(
    (hole(s) - hole(AE)) * EV for s in (A, B, C)))
for lab, k in (('Na 3s', '3s'), ('Na 3p', '3p'), ('Na+', '+'), ('2p5', '2p5')):
    print('fit A v_k(%s) = %.5f %.5f %.5f %.5f (dimensionless)' % (lab, *grad(A[k])))
print('E_C - E_A = %.6f Eh = %.4f eV; lambda integral %.6f Eh' % (dE, dE*EV, lam))
print('bounds: dc.v_C = %.6f Eh, dc.v_A = %.6f Eh' % (dc @ vC, dc @ vA))
for k, t in enumerate(zip(np.diff(LAE)*EV, np.diff(LA)*EV, np.diff(LC)*EV), 1):
    print('IP%d AE %.3f A %.3f C %.3f C-A %.3f eV' % (k, *t, t[2] - t[1]))
print('sum IP3..9 (C - A) = %.6f Eh = %.4f eV' % (deep, deep * EV))
print('constant a = 0.05 Eh = %.4f eV: IP1 of fit A becomes %.4f eV' % (a*EV, ipa*EV))
print('PySCF A: E(Na) %.6f E(Na+) %.6f Eh' % (py['A', '3s'], py['A', '+']))
print('PySCF C: E(Na) %.6f E(Na+) %.6f Eh' % (py['C', '3s'], py['C', '+']))
print('large core: beta 1.4, 0.66 bohr^-2, c_s %.5f c_p %.5f Eh' % (cs, cp))
print('large core E(3s) %.6f Eh = %.4f eV, E(3p) %.6f Eh' % (EL, EL*EV, low(cp, 0.66, 1)[0]))
print('E_A - E_large = %.6f Eh = %.3f eV' % (A['3s'][0] - EL, (A['3s'][0] - EL) * EV))
print("ALL CHECKS PASSED")
```

Printed output:

```
1 Eh = 27.211386 eV, 1 bohr = 0.529177 angstrom
basis: 19 s from 0.003, 13 p from 0.004 bohr^-2, ratio 2.5
ranges beta^-1/2 (20, 3 bohr^-2): 0.1183 0.3055 angstrom
AE +    E = -161.675438 Eh, W = -47.440230 Eh
AE 3s   E = -161.857429 Eh, W = -47.622221 Eh
AE 3p   E = -161.784894 Eh, W = -47.549686 Eh
AE 2p5  E = -159.997419 Eh, W = -45.762210 Eh
AE 2s1  E = -158.709914 Eh, W = -44.474706 Eh
AE core Na9+ E = -114.235208 Eh; W(3s) = -1295.8667 eV
fit A c(s20,s3,p20,p3) = 101.90957 -0.18662 -3.17847 0.06620 Eh
fit A E(3s,3p,+) = -47.539678 -47.467143 -47.357686 Eh
fit A E(2p5,2s1) = -45.679667 -44.392162 Eh
fit A E(Na) = -1293.6205 eV, offset = 0.082544 Eh = 2.2461 eV
fit B c(s20,s3,p20,p3) = 111.30048 -1.11959 -3.28878 0.10115 Eh
fit B E(3s,3p,+) = -47.622221 -47.549686 -47.440230 Eh
fit B E(2p5,2s1) = -45.762210 -44.410763 Eh
fit B E(Na) = -1295.8667 eV, offset = -0.000000 Eh = -0.0000 eV
fit C c(s20,s3,p20,p3) = 158.86882 -4.61173 -3.61406 0.20985 Eh
fit C E(3s,3p,+) = -47.922221 -47.849686 -47.740230 Eh
fit C E(2p5,2s1) = -46.062210 -44.488054 Eh
fit C E(Na) = -1304.0301 eV, offset = -0.300000 Eh = -8.1634 eV
AE IP3s 4.9522 IP3p 2.9785 2p-hole 45.6612 2s-hole 80.6960 eV
AE 4s -1.9072 eV, 4p -1.3681 eV, rms r(2s) 0.8552 bohr = 0.4526 angstrom
A  IP3s 4.9522 IP3p 2.9785 2p-hole 45.6612 2s-hole 80.6960 eV
A  4s -1.9073 eV, 4p -1.3681 eV, rms r(2s) 0.8560 bohr = 0.4530 angstrom
B  IP3s 4.9522 IP3p 2.9785 2p-hole 45.6612 2s-hole 82.4360 eV
B  4s -1.9071 eV, 4p -1.3681 eV, rms r(2s) 0.8569 bohr = 0.4534 angstrom
C  IP3s 4.9522 IP3p 2.9785 2p-hole 45.6612 2s-hole 88.4962 eV
C  4s -1.9061 eV, 4p -1.3681 eV, rms r(2s) 0.8606 bohr = 0.4554 angstrom
2s-hole error A, B, C: 0.0000 1.7400 7.8002 eV
fit A v_k(Na 3s) = 0.04307 0.53706 0.21356 1.74489 (dimensionless)
fit A v_k(Na 3p) = 0.04250 0.53170 0.21431 1.75022 (dimensionless)
fit A v_k(Na+) = 0.04252 0.53190 0.21414 1.74894 (dimensionless)
fit A v_k(2p5) = 0.04578 0.55827 0.20166 1.59544 (dimensionless)
E_C - E_A = -0.382544 Eh = -10.4095 eV; lambda integral -0.382544 Eh
bounds: dc.v_C = -0.739971 Eh, dc.v_A = 0.234593 Eh
IP1 AE 4.952 A 4.952 C 4.952 C-A -0.000 eV
IP2 AE 45.661 A 45.661 C 45.661 C-A 0.000 eV
IP3 AE 69.969 A 69.974 C 70.188 C-A 0.213 eV
IP4 AE 97.062 A 97.079 C 97.573 C-A 0.494 eV
IP5 AE 138.441 A 138.593 C 139.484 C-A 0.891 eV
IP6 AE 172.139 A 172.335 C 173.689 C-A 1.354 eV
IP7 AE 208.396 A 208.631 C 210.522 C-A 1.891 eV
IP8 AE 260.014 A 258.642 C 262.737 C-A 4.095 eV
IP9 AE 299.234 A 297.752 C 299.224 C-A 1.472 eV
sum IP3..9 (C - A) = 0.382544 Eh = 10.4095 eV
constant a = 0.05 Eh = 1.3606 eV: IP1 of fit A becomes 3.5917 eV
PySCF A: E(Na) -47.539678 E(Na+) -47.357686 Eh
PySCF C: E(Na) -47.922221 E(Na+) -47.740230 Eh
large core: beta 1.4, 0.66 bohr^-2, c_s 11.36467 c_p 2.22071 Eh
large core E(3s) -0.181991 Eh = -4.9522 eV, E(3p) -0.109457 Eh
E_A - E_large = -47.357686 Eh = -1288.668 eV
ALL CHECKS PASSED
```
